# Depth of a V-Groove Etched in (100) Silicon: a program that tests the result

```python
"""
Result under test: a fully terminated V-groove in (100) silicon, with mask
edges along <110> and no etching of {111}, has depth = width / sqrt(2).

width, length : sides of the mask opening (length along the groove)
theta         : angle between the (100) surface and a {111} wall
rate_100/111  : etch speeds normal to these planes
turn          : rotation of the mask in the wafer plane
pitch, roll   : wafer tilt along the groove and across it

Two independent roads are used: atom-by-atom etching of a diamond lattice,
and linear programming inside the four {111} planes that enclose the opening.
Lengths are in um and times in min, except in the lattice test.
"""
import numpy as np
from scipy.constants import degree
from scipy.optimize import brentq, linprog
from scipy.spatial.transform import Rotation


# ---------- Atomic etching: an atom with at most two bonds leaves ----------
def etch_lattice(width, length, turn=0.0, margin=16):
    """Return deepest removed layer, removed sites, and number of sweeps.

    Lateral grid unit: sqrt(2)*a/4 along <110>. Layer spacing: a/4.
    Layer 0 is a frozen mask; its missing sites form the opening.
    """
    shape = (min(width, length) + 24, width + 2 * margin,
             length + 2 * margin)
    k, u, v = np.ogrid[:shape[0], :shape[1], :shape[2]]
    level = (-k) % 4
    valid = ((u % 2 == (level >= 2))
             & (v % 2 == ((level == 1) | (level == 2))))
    du = u - (shape[1] - 1) / 2
    dv = v - (shape[2] - 1) / 2
    across = du * np.cos(turn) + dv * np.sin(turn)
    along = -du * np.sin(turn) + dv * np.cos(turn)
    opening = (abs(across) < width / 2) & (abs(along) < length / 2)
    present = valid.copy()
    present[0] &= ~opening[0]
    sweeps = 0
    while True:
        p = present.astype(np.int8)
        sum_u = np.roll(p, 1, 1) + np.roll(p, -1, 1)
        sum_v = np.roll(p, 1, 2) + np.roll(p, -1, 2)
        bonds = np.full(shape, 4, dtype=np.int8)
        for layer in range(1, shape[0] - 1):
            if layer % 2 == 0:
                bonds[layer] = sum_v[layer - 1] + sum_u[layer + 1]
            else:
                bonds[layer] = sum_u[layer - 1] + sum_v[layer + 1]
        leaving = present & (bonds <= 2)
        leaving[0] = False
        leaving[-1] = False
        if not leaving.any():
            break
        present[leaving] = False
        sweeps += 1
        assert sweeps < 1000
    removed = valid & ~present
    deepest_layer = int(np.nonzero(removed.any(axis=(1, 2)))[0].max())
    return deepest_layer, removed, sweeps


layers_20, _, _ = etch_lattice(20, 80)
layers_60, removed_60, sweeps_60 = etch_lattice(60, 80)
layers_short, _, _ = etch_lattice(60, 24)
lattice_ratio = (layers_60 - layers_20) / (40 * np.sqrt(2))
assert abs(lattice_ratio - 1 / np.sqrt(2)) < 1e-12
# The position of a mask edge is uncertain by about one lattice site.
assert abs(layers_60 - 60) <= 2
assert abs(layers_short - 24) <= 2

site_count = removed_60.any(axis=2).sum(axis=1)
lateral_shift = (site_count[4] - site_count[44]) * np.sqrt(2) / 4
lattice_angle = np.arctan2(40 / 4, lateral_shift)

# A turned opening must stay inside its enclosing {111} planes.
lattice_turn = 10 * degree
layers_turned, _, _ = etch_lattice(24, 80, lattice_turn)
turned_limit = 24 * np.cos(lattice_turn) + 80 * np.sin(lattice_turn)
assert layers_turned <= turned_limit + 2

# ---------- Crystal directions and surface bonds ----------
n100 = np.array([0, 0, 1])
n111 = np.array([1, 1, 1])
theta = np.arccos(n100 @ n111 / np.linalg.norm(n111))
assert abs(theta - lattice_angle) < 1e-12
assert abs(np.tan(theta) - np.sqrt(2)) < 1e-12
edge_direction = np.cross(n111, n100)
assert sorted(abs(edge_direction)) == [0, 1, 1]

bond_vectors = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def surface_bonds(normal):
    """Largest number of bonds kept by an atom at a flat surface."""
    return max(int(np.sum(sign * bond_vectors @ normal <= 0))
               for sign in (1, -1))


bonds_100 = surface_bonds(n100)
bonds_110 = surface_bonds(np.array([1, 1, 0]))
bonds_111 = surface_bonds(n111)
assert bonds_100 == 2 and bonds_111 == 3 and bonds_110 == 3

# ---------- Enclosure by four {111} planes ----------
facets = np.array([[1, 1, -1], [-1, -1, -1],
                   [1, -1, -1], [-1, 1, -1]]) / np.sqrt(3)
axis_along = np.array([1, 1, 0]) / np.sqrt(2)
axis_across = np.array([-1, 1, 0]) / np.sqrt(2)
axis_down = np.array([0, 0, -1])


def enclosure(width, length, turn=0.0, pitch=0.0, roll=0.0, recede=0.0):
    """Surface axes and plane limits for the specified opening."""
    rotation = Rotation.from_rotvec(
        turn * axis_down + pitch * axis_across + roll * axis_along)
    along, across, down = rotation.apply(
        np.array([axis_along, axis_across, axis_down]))
    corners = np.array([i * width / 2 * across + j * length / 2 * along
                        for i in (-1, 1) for j in (-1, 1)])
    limits = (corners @ facets.T).max(axis=0) + recede
    return across, down, limits


def deepest(width, length, **changes):
    _, down, limits = enclosure(width, length, **changes)
    answer = linprog(-down, A_ub=facets, b_ub=limits,
                     bounds=(None, None), method="highs")
    assert answer.success
    return -answer.fun


def width_at_depth(width, length, depth, **changes):
    across, down, limits = enclosure(width, length, **changes)
    answer = linprog(-across, A_ub=np.vstack([facets, -down]),
                     b_ub=np.append(limits, -depth),
                     bounds=(None, None), method="highs")
    assert answer.success
    return -2 * answer.fun


# ---------- Worked example: rough typical hot KOH values ----------
W, L, wafer = 100.0, 1000.0, 525.0
rate_100 = 1.0
rate_ratio = 100.0
rate_111 = rate_100 / rate_ratio
etch_time, early_time = 90.0, 30.0
turn_error, tilt_error = 0.2 * degree, 0.5 * degree
tol = 1e-5  # um; allows for the solver's feasibility tolerance

depth = W / np.sqrt(2)
assert abs(deepest(W, L) - depth) < tol
assert abs(deepest(W, 40.0) - 40.0 / np.sqrt(2)) < tol
assert depth < wafer
wall_length = np.hypot(W / 2, depth)
assert abs(wall_length - np.sqrt(3) * W / 2) < 1e-10
apex_angle = np.pi - 2 * theta

early_depth = rate_100 * early_time
floor_width = W - np.sqrt(2) * early_depth
assert abs(width_at_depth(W, L, early_depth) - floor_width) < tol

recession = rate_111 * etch_time
undercut = recession / np.sin(theta)
depth_wall = depth + np.sqrt(3) * recession
assert abs(deepest(W, L, recede=recession) - depth_wall) < tol
opened_width = width_at_depth(W, L, 0.0, recede=recession)
assert abs(opened_width - W - 2 * undercut) < tol

ideal_time = depth / rate_100
stop_time = W / (np.sqrt(2) * (rate_100 - np.sqrt(3) * rate_111))
numeric_stop = brentq(
    lambda t: deepest(W, L, recede=rate_111 * t) - rate_100 * t, 1, 200)
assert abs(numeric_stop - stop_time) < 1e-4
assert stop_time < etch_time

depth_turn = (W * np.cos(turn_error) + L * np.sin(turn_error)) / np.sqrt(2)
assert abs(deepest(W, L, turn=turn_error) - depth_turn) < tol

depth_pitch = deepest(W, L, pitch=tilt_error)
pitch_first_order = depth + (L - W / 2) * np.sin(tilt_error)
# The comparison formula omits terms of second order in the tilt.
assert abs(depth_pitch - pitch_first_order) < L * np.sin(tilt_error)**2

depth_roll = W / (1 / np.tan(theta + tilt_error)
                  + 1 / np.tan(theta - tilt_error))
assert abs(deepest(W, L, roll=tilt_error) - depth_roll) < tol

# ---------- Printed results ----------
print("CRYSTAL AND LATTICE TEST")
print(f"Angle (100)-(111): {theta / degree:.4f} degrees")
print(f"Wall angle from lattice etch: {lattice_angle / degree:.4f} degrees")
print(f"Surface bonds on (100), (110), (111): "
      f"{bonds_100}, {bonds_110}, {bonds_111}")
print(f"Lattice depth, opening 20 units: {layers_20} layers")
print(f"Lattice depth, opening 60 units: {layers_60} layers")
print(f"Sweeps until the 60-unit etch stops: {sweeps_60}")
print(f"Lattice depth, opening 60 x 24 units: {layers_short} layers")
print(f"Depth increase / width increase: {lattice_ratio:.6f}")
print(f"1/sqrt(2): {1 / np.sqrt(2):.6f}")
print(f"Turned lattice opening, angle: {lattice_turn / degree:.1f} degrees")
print(f"Turned lattice opening, depth: {layers_turned} layers")
print(f"Turned lattice opening, upper limit: {turned_limit:.1f} layers")
print("WORKED EXAMPLE: INPUTS")
print(f"Opening width W: {W:.1f} um")
print(f"Opening length L: {L:.1f} um")
print(f"Wafer thickness: {wafer:.1f} um")
print(f"Rough (100) etch rate: {rate_100:.2f} um/min")
print(f"Rough rate ratio R100/R111: {rate_ratio:.0f}")
print(f"(111) etch rate: {rate_111:.3f} um/min")
print(f"Total etch time: {etch_time:.1f} min")
print("WORKED EXAMPLE: IDEAL GROOVE")
print(f"Terminated depth: {depth:.2f} um = {depth * 1e-6:.3e} m")
print(f"Sloping wall length: {wall_length:.2f} um")
print(f"Apex angle: {apex_angle / degree:.2f} degrees")
print(f"Time to termination: {ideal_time:.2f} min")
print(f"Early stop time: {early_time:.1f} min")
print(f"Depth at early stop: {early_depth:.2f} um")
print(f"Flat floor width at early stop: {floor_width:.2f} um")
print("EFFECT OF FINITE (111) ETCH RATE")
print(f"Time to termination: {stop_time:.2f} min")
print(f"Wall recession along its normal: {recession:.2f} um")
print(f"Undercut at each mask edge: {undercut:.2f} um")
print(f"Depth after total etch time: {depth_wall:.2f} um")
print(f"Depth change: {depth_wall - depth:.2f} um "
      f"({100 * (depth_wall / depth - 1):.2f} percent)")
print("ALIGNMENT EFFECTS, EACH ALONE, WITH R111 = 0")
print(f"Mask rotation: {turn_error / degree:.2f} degrees")
print(f"Depth limit with rotation: {depth_turn:.2f} um")
print(f"Change from rotation: {depth_turn - depth:.2f} um "
      f"({100 * (depth_turn / depth - 1):.2f} percent)")
print(f"Wafer tilt: {tilt_error / degree:.2f} degrees")
print(f"Deepest limit, tilt along groove: {depth_pitch:.2f} um")
print(f"First-order formula for this tilt: {pitch_first_order:.2f} um")
print(f"Change from tilt along groove: {depth_pitch - depth:.2f} um "
      f"({100 * (depth_pitch / depth - 1):.2f} percent)")
print(f"Depth, tilt across groove: {depth_roll:.3f} um")
print(f"Change from tilt across groove: {depth_roll - depth:.4f} um")
print("OK")
```

It prints:

```
CRYSTAL AND LATTICE TEST
Angle (100)-(111): 54.7356 degrees
Wall angle from lattice etch: 54.7356 degrees
Surface bonds on (100), (110), (111): 2, 3, 3
Lattice depth, opening 20 units: 18 layers
Lattice depth, opening 60 units: 58 layers
Sweeps until the 60-unit etch stops: 58
Lattice depth, opening 60 x 24 units: 23 layers
Depth increase / width increase: 0.707107
1/sqrt(2): 0.707107
Turned lattice opening, angle: 10.0 degrees
Turned lattice opening, depth: 20 layers
Turned lattice opening, upper limit: 37.5 layers
WORKED EXAMPLE: INPUTS
Opening width W: 100.0 um
Opening length L: 1000.0 um
Wafer thickness: 525.0 um
Rough (100) etch rate: 1.00 um/min
Rough rate ratio R100/R111: 100
(111) etch rate: 0.010 um/min
Total etch time: 90.0 min
WORKED EXAMPLE: IDEAL GROOVE
Terminated depth: 70.71 um = 7.071e-05 m
Sloping wall length: 86.60 um
Apex angle: 70.53 degrees
Time to termination: 70.71 min
Early stop time: 30.0 min
Depth at early stop: 30.00 um
Flat floor width at early stop: 57.57 um
EFFECT OF FINITE (111) ETCH RATE
Time to termination: 71.96 min
Wall recession along its normal: 0.90 um
Undercut at each mask edge: 1.10 um
Depth after total etch time: 72.27 um
Depth change: 1.56 um (2.20 percent)
ALIGNMENT EFFECTS, EACH ALONE, WITH R111 = 0
Mask rotation: 0.20 degrees
Depth limit with rotation: 73.18 um
Change from rotation: 2.47 um (3.49 percent)
Wafer tilt: 0.50 degrees
Deepest limit, tilt along groove: 78.94 um
First-order formula for this tilt: 79.00 um
Change from tilt along groove: 8.23 um (11.64 percent)
Depth, tilt across groove: 70.703 um
Change from tilt across groove: -0.0081 um
OK
```
